\section*{Hole Landau levels of a quantum well without spurious states}

\section{What symmetry fixes}

A hole in a (001) well with a magnetic field $B$ along the growth axis $z$ has two ways of carrying angular momentum about $z$: its cyclotron motion, counted by an oscillator index $n=0,1,2,\dots$, and its band state, with $m_j=\tfrac32,\tfrac12,-\tfrac12,-\tfrac32$. If the Hamiltonian is unchanged by rotations about $z$, any term that raises $m_j$ by one must lower $n$ by one. Then
\begin{equation}
N=n+m_j+\tfrac32
\label{eq:N}
\end{equation}
is conserved, and a state with given $N$ has the oscillator indices
\begin{equation}
(N-3,\;N-2,\;N-1,\;N)
\label{eq:indices}
\end{equation}
in its components $m_j=\tfrac32,\tfrac12,-\tfrac12,-\tfrac32$. The in-plane length is $l=\sqrt{\hbar/(eB)}$, so the magnetic energies come in units of $\hbar^2/(2m_0l^2)=e\hbar B/(2m_0)=\mu_BB$. What remains is a set of four coupled functions of $z$.

The naive scheme writes one $4\times4$ matrix and runs it for $N=0,1,2,\dots$. But for $N<3$ the list (\ref{eq:indices}) contains negative indices, and no oscillator function has one. To see what the matrix does there, its couplings are needed.

\section{The Hamiltonian and its signs}

Energies are hole energies, counted upward from the valence-band edge in the well. The wavevector and $m_j$ are those of the valence electron, of charge $-e$, so $\mathbf k=-i\nabla+e\mathbf A/\hbar$ and
\begin{equation}
[k_x,k_y]=-\frac{ie}{\hbar}(\partial_xA_y-\partial_yA_x)=-\frac{i}{l^2}.
\end{equation}
For $p$-like orbitals $X,Y,Z$, cubic symmetry allows these terms quadratic in $\mathbf k$, in units of $\hbar^2/2m_0$:
\begin{equation}
h_{ii}=(\gamma_1-2\gamma_2)k^2+6\gamma_2k_i^2,\qquad
h_{ij}=6\gamma_3\{k_i,k_j\}\quad(i\ne j),
\end{equation}
with $\{a,b\}=(ab+ba)/2$. This defines the Luttinger parameters $\gamma_i$. Let $|{\pm1}\rangle=\mp(X\pm iY)/\sqrt2$, $|0\rangle=Z$ and $k_\pm=k_x\pm ik_y$. Inserting the orbitals gives
\begin{align}
\langle\pm1|h|{\pm1}\rangle&=\tfrac12(h_{xx}+h_{yy})=(\gamma_1+\gamma_2)k_\parallel^2+(\gamma_1-2\gamma_2)k_z^2,\nonumber\\
\langle0|h|0\rangle&=(\gamma_1-2\gamma_2)k_\parallel^2+(\gamma_1+4\gamma_2)k_z^2,\nonumber\\
\langle1|h|0\rangle&=-(h_{xz}-ih_{yz})/\sqrt2=-3\sqrt2\,\gamma_3k_zk_-,\nonumber\\
\langle0|h|{-1}\rangle&=+3\sqrt2\,\gamma_3k_zk_-,\nonumber\\
\langle1|h|{-1}\rangle&=-\tfrac12(h_{xx}-h_{yy}-2ih_{xy})\nonumber\\
&=-3\left[\gamma_2(k_x^2-k_y^2)-2i\gamma_3\{k_x,k_y\}\right].
\end{align}
Strong spin--orbit coupling leaves the $J=\tfrac32$ states
\begin{align}
|\tfrac32\rangle&=|1\rangle{\uparrow},&
|\tfrac12\rangle&=\sqrt{\tfrac23}|0\rangle{\uparrow}+\sqrt{\tfrac13}|1\rangle{\downarrow},\nonumber\\
|{-\tfrac32}\rangle&=|{-1}\rangle{\downarrow},&
|{-\tfrac12}\rangle&=\sqrt{\tfrac13}|{-1}\rangle{\uparrow}+\sqrt{\tfrac23}|0\rangle{\downarrow}.
\end{align}
Since $h$ does not act on spin, equal spins are combined. The heavy diagonal ($m_j=\pm\tfrac32$) is $\langle1|h|1\rangle$. The light one ($m_j=\pm\tfrac12$) is $\tfrac23\langle0|h|0\rangle+\tfrac13\langle1|h|1\rangle=(\gamma_1-\gamma_2)k_\parallel^2+(\gamma_1+2\gamma_2)k_z^2$. The couplings linear in $k_-$ are
\begin{equation}
\langle\tfrac32|h|\tfrac12\rangle=\sqrt{\tfrac23}\,(-3\sqrt2\gamma_3k_zk_-)=-2\sqrt3\gamma_3k_zk_-,
\end{equation}
and $\langle-\tfrac12|h|{-\tfrac32}\rangle=+2\sqrt3\gamma_3k_zk_-$. In $\langle\tfrac12|h|{-\tfrac12}\rangle$ the two spin contributions have equal weight and opposite sign, and cancel. Both elements that raise $m_j$ by two equal $\langle1|h|{-1}\rangle/\sqrt3$.

\subsection{The axial approximation}

From $k_\pm^2=k_x^2-k_y^2\pm2i\{k_x,k_y\}$ follow $k_x^2-k_y^2=\tfrac12(k_+^2+k_-^2)$ and $2i\{k_x,k_y\}=\tfrac12(k_+^2-k_-^2)$. Hence
\begin{equation}
\gamma_2(k_x^2-k_y^2)-2i\gamma_3\{k_x,k_y\}
=\bar\gamma k_-^2+\tfrac12(\gamma_2-\gamma_3)k_+^2,\quad
\bar\gamma=\tfrac12(\gamma_2+\gamma_3).
\label{eq:warp}
\end{equation}
The first term raises $m_j$ by two and lowers $n$ by two. The second raises both by two and so changes $N$ by four. Dropping it, and nothing else, is the axial approximation.

\subsection{The Zeeman term}

The symmetrized products above leave out commutators, which supply a magnetic moment. Consider a remote band that contributes $6x\,k_ik_j|i\rangle\langle j|$ to the hole energy. Its symmetric part corresponds to $\gamma_1=2x$, $\gamma_2=\gamma_3=x$. With $L_z=-i(|X\rangle\langle Y|-|Y\rangle\langle X|)$, its antisymmetric part is
\begin{equation}
6x\cdot\tfrac12[k_x,k_y]\,(|X\rangle\langle Y|-|Y\rangle\langle X|)
=6x\cdot\tfrac12\left(-\frac{i}{l^2}\right)(iL_z)=\frac{3x}{l^2}L_z .
\end{equation}
Within $J=\tfrac32$, $L_z$ acts as $\tfrac23J_z$. Multiplication by $\hbar^2/2m_0$ gives $2x\,\mu_BBJ_z$. The total from all remote bands and the bare spin is written $2\kappa\mu_BBJ_z$; this band contributes $+x$ to $\kappa$. A smaller term in $J_z^3$ is left out.

\section{The block, and where it fails}

Since $[k_-,k_+]=2i[k_x,k_y]=2/l^2$, the operator $a=lk_-/\sqrt2$ obeys $[a,a^\dagger]=1$. Therefore
\begin{equation}
k_\parallel^2=\tfrac12(k_+k_-+k_-k_+)=\frac{a^\dagger a+aa^\dagger}{l^2}\to\frac{2n+1}{l^2}.
\end{equation}
With $a\varphi_n=\sqrt n\,\varphi_{n-1}$ and $a^2\varphi_n=\sqrt{n(n-1)}\,\varphi_{n-2}$, the Hamiltonian of block $N$ is
\begin{equation}
H_N=\begin{pmatrix}
h^+_{N-3}&-S_{N-2}&-R_{N-1}&0\\
-S_{N-2}&g^+_{N-2}&0&-R_N\\
-R_{N-1}&0&g^-_{N-1}&S_N\\
0&-R_N&S_N&h^-_N
\end{pmatrix}.
\label{eq:block}
\end{equation}
Its entries are operators in $z$:
\begin{align}
h_n^\pm&=\tfrac{\hbar^2}{2m_0}(\gamma_1-2\gamma_2)k_z^2+V+\mu_BB[(\gamma_1+\gamma_2)(2n+1)\pm3\kappa],\nonumber\\
g_n^\pm&=\tfrac{\hbar^2}{2m_0}(\gamma_1+2\gamma_2)k_z^2+V+\mu_BB[(\gamma_1-\gamma_2)(2n+1)\pm\kappa],\nonumber\\
S_n&=2\sqrt3\,\gamma_3\tfrac{\hbar^2}{2m_0}\tfrac{\sqrt{2n}}{l}k_z,\qquad
R_n=2\sqrt3\,\bar\gamma\,\mu_BB\sqrt{n(n-1)} .
\end{align}
Here $k_z=-i\,d/dz$, $V(z)$ is the well potential, and the $\gamma_i$ are the same in well and barrier, so no question of ordering $k_z$ with $\gamma_i(z)$ arises.

Now run (\ref{eq:block}) below $N=3$, replacing each square root by that of the absolute value so that the matrix stays Hermitian. The couplings between existing and missing components are
\begin{align}
N=2:&\quad S_0=R_1=0,\nonumber\\
N=1:&\quad R_0=R_1=0,\nonumber\\
N=0:&\quad S_0=R_0=0.
\end{align}
All vanish, because $a\varphi_0=0$ and $a^2\varphi_1=0$. The true levels are therefore present and undisturbed, which makes the fault easy to overlook. The missing components form a separate matrix with levels of its own, in which $2n+1$ is negative: the in-plane kinetic energy has the wrong sign.

Three remedies suggest themselves. Starting at $N=3$ removes the false levels, but also the true ones of the three low blocks. Discarding negative energies fails when a false level is positive, as happens in the example below. The third is to delete the missing rows and columns:
\begin{equation}
H_0=h_0^-,\quad
H_1=\begin{pmatrix}g_0^-&S_1\\S_1&h_1^-\end{pmatrix},\quad
H_2=\begin{pmatrix}g_0^+&0&-R_2\\0&g_1^-&S_2\\-R_2&S_2&h_2^-\end{pmatrix}.
\end{equation}
This is exact within the axial model. Each pair $(m_j,n)$ with $n\ge0$ belongs to one value of $N$ through (\ref{eq:N}), so the blocks together cover the whole space once for each position of the orbit centre. Nothing is lost or added.

\section{The motion along $z$}

Let the well have width $L$ and depth $V_0$, and lie at the centre of a box of width $W$ whose walls are deep in the barriers. The functions $\sqrt{2/W}\sin(m\pi z/W)$ make $k_z^2$ diagonal, with elements $(m\pi/W)^2$. For $k_z$, use $\sin A\cos B=\tfrac12[\sin(A+B)+\sin(A-B)]$ and $\int_0^W\sin(p\pi z/W)\,dz=2W/(p\pi)$ for odd $p$, zero for even $p$. For $m+m'$ odd,
\begin{align}
\langle m|k_z|m'\rangle&=-i\frac{2}{W}\frac{m'\pi}{W}\cdot\frac{W}{\pi}\left[\frac1{m+m'}+\frac1{m-m'}\right]\nonumber\\
&=-\frac{4i\,mm'}{W(m^2-m'^2)},
\end{align}
and zero otherwise. With $c_p=\frac1W\int_{\rm well}\cos(p\pi z/W)\,dz$, an elementary integral, the potential is
\begin{equation}
\langle m|V|m'\rangle=V_0\left[\delta_{mm'}-c_{m-m'}+c_{m+m'}\right].
\end{equation}
Each $H_N$ is now a finite Hermitian matrix. Diagonalize it for each $N$, keep the label $N$, and merge the lists.

In a symmetric well $k_z$ reverses the parity in $z$, while $R_n$ preserves it. The components $\tfrac32,-\tfrac12$ thus share one parity and $\tfrac12,-\tfrac32$ have the other, and each block splits into two uncoupled halves. An electric field along $z$ couples the two halves but leaves $N$ conserved.

\section{Two limits}

\textbf{The block $N=0$.} It has one component and no partner to mix with. If $E_{H1}$ is the lowest heavy-hole edge at zero field,
\begin{equation}
E_0=E_{H1}+\mu_BB(\gamma_1+\gamma_2-3\kappa),
\label{eq:zero}
\end{equation}
linear in $B$ at any field within this model. The edge follows from matching at the interface: $k\tan(kL/2)=q$, with $E_{H1}=\frac{\hbar^2}{2m_0}(\gamma_1-2\gamma_2)k^2$ and $V_0-E_{H1}=\frac{\hbar^2}{2m_0}(\gamma_1-2\gamma_2)q^2$.

\textbf{Weak field.} For the other heavy levels at fixed $n$, second-order perturbation theory in $S$ already gives a term linear in $B$, because $S_n^2\propto n/l^2$. The effect of $R$ starts at $B^2$. Define
\begin{equation}
\Lambda=24\gamma_3^2\,\frac{\hbar^2}{2m_0}\sum_j\frac{|\langle L_j|k_z|H_1\rangle|^2}{E_{Lj}-E_{H1}},
\end{equation}
where $L_j$ runs over all light-hole states at zero field, including those above the barrier edge. The component $\tfrac32$ with index $n$ couples through $S_{n+1}$, and $-\tfrac32$ through $S_n$. To first order in $B$,
\begin{align}
E_{+}&=E_{H1}+\mu_BB[(\gamma_1+\gamma_2)(2n+1)+3\kappa-\Lambda(n+1)],\nonumber\\
E_{-}&=E_{H1}+\mu_BB[(\gamma_1+\gamma_2)(2n+1)-3\kappa-\Lambda n].
\end{align}
Writing $n+1$ and $n$ as $\tfrac12(2n+1)\pm\tfrac12$ shows that confinement changes two things together. The inverse in-plane mass becomes $\gamma_1+\gamma_2-\Lambda/2$, and the spin term becomes $\pm(3\kappa-\Lambda/2)$. The expansion needs couplings small against the subband gaps, and for the order of close levels they must be very small. In the example below, $R_2$ at 2.5~T is only 0.12 of the gap between the lowest light and heavy edges, yet the terms beyond first order already reverse the two lowest levels.

\section{A well at 10 T}

Take $\gamma_1=7$, $\gamma_2=2$, $\gamma_3=3$, $\kappa=1.2$, $L=10$~nm and $V_0=150$~meV. These are round values in the rough regime of a GaAs/AlGaAs well. At $B=10$~T, $l=8.11$~nm and $\mu_BB=0.5788$~meV. The matching condition gives $E_{H1}=8.154$~meV, and its light-hole counterpart $E_{L1}=22.92$~meV. Equation (\ref{eq:zero}) then gives
\begin{equation}
E_0=8.154+0.5788\,(9-3.6)=11.28\ \mathrm{meV}.
\end{equation}

The other levels come from diagonalization with 80 sine functions in a 26~nm box. Going to 110 functions moves the two lowest levels of each block $N=0$ to $8$ by at most 0.001~meV. The table lists them in meV, with the weights of the lower level in the four components.

\begin{center}
\begin{tabular}{ccccccc}
$N$&lower&upper&$\frac32$&$\frac12$&$-\frac12$&$-\frac32$\\
0&11.28&35.45&0&0&0&1\\
1&17.63&18.43&0&0&0.06&0.94\\
2&18.25&19.48&0&0.38&0.06&0.55\\
3&9.82&16.38&0.84&0.03&0.12&0.02\\
4&12.70&16.14&0.67&0.04&0.26&0.04\\
5&14.84&16.74&0.56&0.04&0.34&0.06\\
6&16.78&17.79&0.49&0.04&0.40&0.07\\
7&18.68&19.15&0.45&0.04&0.43&0.07\\
8&20.61&20.71&0.42&0.04&0.46&0.08
\end{tabular}
\end{center}

The lowest level lies in $N=3$, not $N=0$. Its main component is $m_j=\tfrac32$, $n=0$, whose energy without coupling would be $8.154+0.5788(9+3.6)=15.45$~meV. Mixing lowers it by 5.6~meV, while $N=0$ has nothing to mix with. The lowest level of a block is not monotonic in $N$, so a search must not stop at the first rise. A program that began at $N=3$ would miss the second-lowest level of the table.

At 2.5, 5 and 10~T the difference $E_{N=3}-E_{N=0}$ of the lowest levels is $-0.018$, $-0.365$ and $-1.463$~meV. Divided by $\mu_BB$, this is $-0.12$, $-1.26$ and $-2.53$. The weak-field formulas give the limit $6\kappa-\Lambda$ for this ratio. Evaluating the sum numerically gives $\Lambda\approx5.9$, so the ratio tends to about $+1.3$ at zero field. Diagonalization at intermediate fields puts its change of sign near 2.3~T, below which $N=0$ is the lower of the two. Because $6\kappa-\Lambda$ is a small difference of two larger numbers, this field is sensitive to the model: a split-off band at 340~meV moves it to about 1.9~T, and the slightly different set $\gamma_1=6.98$, $\gamma_2=2.06$, $\gamma_3=2.93$ to about 2.9~T.

If the missing components are kept, the lowest false levels for $N=0,1,2$ are $-22.9$, $-8.5$ and $5.03$~meV. The last can be found by hand. It is the component $\tfrac32$ with $n=-1$, uncoupled, at $8.154+0.5788(-9+3.6)=5.03$~meV. All three lie below the true ground level, and the third is positive, so a filter on the sign of the energy would let it pass.

\section{What a real well changes}

Warping, the dropped term in (\ref{eq:warp}), mixes $N$ with $N\pm4$. Restoring it, in a basis of 24 oscillator and 12 well functions, moves the two lowest levels of each class $N$ mod 4 by up to 2.0~meV. The two lowest levels of the whole spectrum move much less: the one that starts from $N=0$ falls by 0.24~meV, the one from $N=3$ by 0.07~meV. Their order at 10~T is therefore unchanged, with a separation of about 1.3~meV.

Including a split-off band at a rough 340~meV lowers the lowest levels of $N=1$ to $8$ by 0.10 to 0.55~meV with 30 well functions; with only 8 the range comes out as 0.08 to 0.59~meV. It leaves $N=0$ unmoved, since no split-off state has that $N$. Holes supplied from one side of the well also produce an electric field along $z$. One filled Landau level holds $p=eB/h=2.4\times10^{11}$~cm$^{-2}$, and with relative permittivity 13 the mean field $F=ep/(2\varepsilon)$ is 17~kV/cm, where $\varepsilon$ is the absolute permittivity. With its potential set to zero at the well centre, it shifts $N=0$ by $-0.53$~meV and changes the spacings of the other lowest levels from it by up to 0.47~meV. A uniform field leaves out the curved potential of the holes' own charge. With that charge spread as in the lowest heavy-hole state, $N=0$ shifts by about a further $-1.2$~meV, but the largest change of spacing rises only to 0.52~meV. Letting that heavy-hole density relax self-consistently changes these figures to about $-1.0$ and 0.44~meV. A barrier with $\gamma_1-2\gamma_2=2.5$ instead of 3 lowers $E_{H1}$ by 0.22~meV. A term $2q\mu_BBJ_z^3$ with $q=0.02$ lowers $N=0$ by 0.08~meV. Strain, absent here, would shift the light holes against the heavy ones and so change the mixing.

Interactions between holes are a larger matter. Since $p=1/(2\pi l^2)$, the Coulomb energy at distance $l$ is $e^2/(4\pi\varepsilon l)=eFl=1.683\times8.113\approx14$~meV, more than the spacing of the lowest levels. The levels above are those of one hole. At this density they are a starting basis for a many-hole calculation, not a prediction of measured transition energies. Thermal energy at 4.2~K, 0.36~meV, is small beside the 1.46~meV separation in the axial model.
